\section*{Surface bending strain of a stiff film on a compliant substrate}

\subsection*{Problem}

A sheet of flexible glass of thickness $d_s=100\,\mu\mathrm{m}$ carries an oxide transistor stack consisting of gate, gate dielectric, oxide channel and passivation. The stack is modelled as one continuous film with an assumed thickness $d_f=2\,\mu\mathrm{m}$, Young's modulus $E_f=150\,\mathrm{GPa}$ and Poisson ratio $\nu_f=0.25$. For the glass, assume $E_s=70\,\mathrm{GPa}$ and $\nu_s=0.2$. All numerical results belong to this model. The sheet is bent into a cylinder with the film on the convex side. Its neutral plane, the surface whose length is unchanged by bending, has the radius $R=40\,\mathrm{mm}$.

Both layers are homogeneous, isotropic and linearly elastic. They are perfectly bonded and free of stress when flat. The load is a pure bending moment, with no net force along the bending direction. Cross-sections remain plane and normal to the neutral plane. The strain along the cylinder axis and the stress normal to the sheet are taken as zero. The thickness satisfies $d_f+d_s\ll R$, and strains are kept to first order in $(d_f+d_s)/R$. Tensile strain and stress are positive.

\begin{enumerate}
\item[(a)] Locate the neutral plane and find the strain at the free surface of the film.
\item[(b)] Find the stresses at the film surface and at both faces of the glass, and the bending moment per unit width.
\item[(c)] Find the smallest allowed radius for an assumed tensile strain limit $\varepsilon_c=0.3\,\%$ in the film and an assumed tensile stress limit $\sigma_c=120\,\mathrm{MPa}$ in the glass.
\item[(d)] Find the film-surface strain at the same $R$ when the glass is replaced by a more compliant model substrate of equal thickness, with assumed $E_s'=4\,\mathrm{GPa}$ and $\nu_s'=0.35$.
\end{enumerate}

\subsection*{Result}

Define the plane-strain moduli, the thickness ratio and the modulus ratio by
\begin{equation}
Y_f=\frac{E_f}{1-\nu_f^2},\qquad Y_s=\frac{E_s}{1-\nu_s^2},\qquad h=\frac{d_f}{d_s},\qquad c=\frac{Y_f}{Y_s}.
\label{eq:defs}
\end{equation}
Under the stated premises the strain at the free surface of the film is
\begin{equation}
\varepsilon_{\mathrm{top}}=\frac{d_f+d_s}{2R}\,F,\qquad F=\frac{1+2h+ch^2}{(1+h)(1+ch)}.
\label{eq:main}
\end{equation}
The factor $F$ equals 1 for $c=1$ and is less than 1 for a film stiffer than its substrate, $c>1$. For the stack on glass, $\varepsilon_{\mathrm{top}}=0.1246\,\%$. The smallest allowed radius is $29.1\,\mathrm{mm}$ and is set by the glass. On the more compliant substrate the film-surface strain is $0.0774\,\%$.

\subsection*{Solution}

\paragraph{Strain and stress.}
Let $x$ run along the bent direction, $y$ along the cylinder axis and $z$ through the thickness. The free face of the substrate is at $z=0$, the interface at $z=d_s$, the film surface at $z=d_s+d_f$ and the neutral plane at $z=z_n$.

An element that subtends the angle $\theta$ has the length $R\theta$ in the neutral plane, and this is the length that all its fibres had when flat. After bending, the fibre at height $z$ has the length $(R+z-z_n)\theta$. Its strain along $x$ is therefore
\begin{equation}
\varepsilon(z)=\frac{z-z_n}{R}.
\label{eq:strain}
\end{equation}
With $\sigma_{zz}=0$, Hooke's law in either layer reads $E\varepsilon_{xx}=\sigma_{xx}-\nu\sigma_{yy}$ and $E\varepsilon_{yy}=\sigma_{yy}-\nu\sigma_{xx}$. The condition $\varepsilon_{yy}=0$ gives $\sigma_{yy}=\nu\sigma_{xx}$, so that $E\varepsilon_{xx}=(1-\nu^2)\sigma_{xx}$. Writing $\sigma$ for $\sigma_{xx}$,
\begin{equation}
\sigma(z)=Y\,\frac{z-z_n}{R},
\label{eq:stress}
\end{equation}
where $Y$ is $Y_s$ in the substrate and $Y_f$ in the film. The strain is continuous across the interface, while the stress changes by the factor $c$.

\paragraph{Neutral plane.}
The net force per unit width vanishes. Integration of Eq.~\eqref{eq:stress} over both layers gives
\begin{equation}
\int_0^{d_s+d_f}\sigma\,dz=\frac{Y_sd_s}{R}\left(\frac{d_s}{2}-z_n\right)+\frac{Y_fd_f}{R}\left(d_s+\frac{d_f}{2}-z_n\right)=0.
\label{eq:force}
\end{equation}
Dividing by $Y_sd_s/R$ and using $Y_fd_f/(Y_sd_s)=ch$, we obtain $(1+ch)z_n=d_s[1/2+ch(1+h/2)]$, or
\begin{equation}
z_n=\frac{d_s}{2}\,\frac{1+2ch+ch^2}{1+ch}.
\label{eq:zn}
\end{equation}
The heights of the film surface and of the interface above the neutral plane follow by subtraction:
\begin{equation}
z_t=d_s(1+h)-z_n=\frac{d_s}{2}\,\frac{1+2h+ch^2}{1+ch},\qquad
z_i=d_s-z_n=\frac{d_s}{2}\,\frac{1-ch^2}{1+ch}.
\label{eq:heights}
\end{equation}
By Eq.~\eqref{eq:strain}, $\varepsilon_{\mathrm{top}}=z_t/R$. Substitution of $d_s=(d_f+d_s)/(1+h)$ in $z_t$ proves Eq.~\eqref{eq:main}. From the expression for $F$,
\begin{equation}
1-F=\frac{h(c-1)}{(1+h)(1+ch)},\qquad \frac{\partial F}{\partial c}=-\frac{h}{(1+ch)^2}.
\label{eq:trend}
\end{equation}
The first relation proves that $F=1$ for $c=1$ and $F<1$ for $c>1$. The second shows that, at fixed thicknesses and radius, the surface strain falls steadily as the modulus ratio rises.

\paragraph{Bending moment.}
The moment per unit width is $M=\int\sigma\,(z-z_n)\,dz=D/R$, which defines the bending stiffness $D$. A layer of thickness $d$ whose midplane lies at a distance $a$ from the neutral plane contributes $Yd\,(d^2/12+a^2)$ to $D$. By Eq.~\eqref{eq:zn}, the distances are $a_f=d_s(1+h)/[2(1+ch)]$ for the film and $a_s=ch\,a_f$ for the substrate. The sum of the two contributions is
\begin{equation}
D=\frac{Y_sd_s^3}{12}\left[1+ch^3+\frac{3ch(1+h)^2}{1+ch}\right].
\label{eq:D}
\end{equation}

\paragraph{(a) Surface strain.}
Equation~\eqref{eq:defs} gives $Y_f=160.0\,\mathrm{GPa}$, $Y_s=72.92\,\mathrm{GPa}$, $h=0.020$ and $c=2.194$. From Eqs.~\eqref{eq:zn} and \eqref{eq:heights},
\begin{equation}
z_n=52.14\,\mu\mathrm{m},\qquad z_t=49.86\,\mu\mathrm{m},\qquad z_i=47.86\,\mu\mathrm{m}.
\end{equation}
The neutral plane lies in the glass, displaced by $a_s=2.14\,\mu\mathrm{m}$ from the midplane of the glass toward the film. With $F=0.9776$, Eq.~\eqref{eq:main} yields
\begin{equation}
\varepsilon_{\mathrm{top}}=\frac{102\,\mu\mathrm{m}}{2\times 40\,\mathrm{mm}}\times 0.9776=0.1246\,\%.
\end{equation}
A homogeneous sheet of the same total thickness has $F=1$ and a surface strain of $0.1275\,\%$.

\paragraph{(b) Stresses and moment.}
At the film surface, Eq.~\eqref{eq:stress} gives
\begin{equation}
\sigma_{\mathrm{top}}=Y_f\varepsilon_{\mathrm{top}}=160.0\,\mathrm{GPa}\times 0.1246\,\%=199\,\mathrm{MPa}.
\end{equation}
On the glass side of the interface the stress is
\begin{equation}
\sigma_i=\frac{Y_sz_i}{R}=\frac{72.92\,\mathrm{GPa}\times 47.86\,\mu\mathrm{m}}{40\,\mathrm{mm}}=87.2\,\mathrm{MPa},
\end{equation}
and the free face of the glass is in compression, with $\sigma(0)=-Y_sz_n/R=-95.1\,\mathrm{MPa}$. The film carries a tensile force per unit width $Y_fd_fa_f/R=391\,\mathrm{N/m}$. The glass carries $-Y_sd_sa_s/R=-391\,\mathrm{N/m}$, so that the two balance as Eq.~\eqref{eq:force} requires.

In Eq.~\eqref{eq:D} the prefactor is $Y_sd_s^3/12=6.076\,\mathrm{N\,mm}$ and the bracket equals $1.131$. Hence
\begin{equation}
M=\frac{D}{R}=\frac{6.87\,\mathrm{N\,mm}}{40\,\mathrm{mm}}=0.172\,\mathrm{N},
\end{equation}
that is, $0.172\,\mathrm{N\,m}$ per metre of width.

\paragraph{(c) Smallest radius.}
Within each layer, strain and stress increase with $z$. The largest film strain is thus at the film surface, and the largest tensile stress in the glass is at the interface. The film limit $z_t/R\le\varepsilon_c$ requires
\begin{equation}
R\ge R_f=\frac{z_t}{\varepsilon_c}=\frac{49.86\,\mu\mathrm{m}}{0.3\,\%}=16.6\,\mathrm{mm}.
\end{equation}
The glass limit $Y_sz_i/R\le\sigma_c$ requires
\begin{equation}
R\ge R_s=\frac{Y_sz_i}{\sigma_c}=\frac{72.92\,\mathrm{GPa}\times 47.86\,\mu\mathrm{m}}{120\,\mathrm{MPa}}=29.1\,\mathrm{mm}.
\end{equation}
Both conditions must hold. Since $R_s>R_f$, the glass sets the smallest radius, $29.1\,\mathrm{mm}$, at which the film-surface strain is $0.171\,\%$. The given radius of $40\,\mathrm{mm}$ satisfies both limits.

\paragraph{(d) More compliant substrate.}
Now $Y_s'=4.558\,\mathrm{GPa}$ and $c'=35.1$, with $h$ unchanged. The ratio of the in-plane stiffnesses of film and substrate rises from $ch=0.0439$ to $c'h=0.702$. Equation~\eqref{eq:zn} places the neutral plane at $z_n'=71.04\,\mu\mathrm{m}$, closer to the film, and Eq.~\eqref{eq:main} gives $F'=0.6072$ and
\begin{equation}
\varepsilon_{\mathrm{top}}'=\frac{102\,\mu\mathrm{m}}{2\times 40\,\mathrm{mm}}\times 0.6072=0.0774\,\%.
\end{equation}
At equal thicknesses and radius, the film-surface strain on the more compliant substrate is $0.621$ times that on the glass, a reduction in accord with Eq.~\eqref{eq:trend}.